# Certified Bounds on the Permittivity of a Liquid-Filled Porous Film: a program that tests the result

```python
"""
RESULT UNDER TEST
The permittivity of a porous film after solvent filling is bounded by two
linear programs over a discretized spectral measure, and the exact optima are
  three-point measure (nodes 0, z*, 1) and two-point measure (interior nodes).
These are optima over spectral measures, not over film structures: isotropic
two-phase films also obey the phase-interchange inequality, which is not imposed
here and can exclude the two-point value. The bounds remain valid but can be
wider than necessary.
Symbols (all permittivities relative to vacuum):
  phi   pore fraction           skel  skeleton permittivity
  pore  permittivity in pores (1 when dry, that of the liquid when wet)
  dry   measured dry permittivity of the film
  L     mean depolarization factor, 1/3 for an isotropic film
  z     spectral variable in [0, 1]; nu(z) a probability measure with
        film permittivity = integral of nu / ((1-z)/pore + z/skel)
  Bergman measure mu = (1-z) nu
A grid program gives inner estimates; its dual variables, repaired between the
grid points, give outer (certified) bounds.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, brentq

Poly = np.polynomial.Polynomial


def series_mean(z, pore, skel):
    return 1.0 / ((1 - z) / pore + z / skel)


def linear_program(phi, L, skel, dry, wet_pore, sense, n=641,
                   rows=(0, 1, 2, 3)):
    """sense=+1: minimum, -1: maximum. Returns inner, certified, z, weights."""
    rows = list(rows)

    def features(z):
        return np.array([np.ones_like(z), 1 - z, z * (1 - z),
                         series_mean(z, 1.0, skel)])

    z = np.linspace(0, 1, n)
    data = np.array([1.0, phi, phi * (1 - phi) * L, dry])
    res = linprog(sense * series_mean(z, wet_pore, skel),
                  A_eq=features(z)[rows], b_eq=data[rows],
                  bounds=(0, None), method="highs-ds",
                  options={"primal_feasibility_tolerance": 1e-10,
                           "dual_feasibility_tolerance": 1e-10})
    if res.status in (2, 4):
        return None
    assert res.status == 0, res.message
    y = np.zeros(4)
    y[rows] = res.eqlin.marginals
    # All stationary points of the dual residual on the continuous interval.
    x = Poly([0.0, 1.0])
    qd, qw = Poly([skel, 1 - skel]), Poly([skel, wet_pore - skel])
    slope = (-sense * wet_pore * skel * (wet_pore - skel) * qd**2
             + (y[1] - y[2] * (1 - 2 * x)) * qd**2 * qw**2
             + y[3] * skel * (1 - skel) * qw**2).trim()
    points = np.concatenate([np.clip(np.real(slope.roots()), 0, 1),
                             np.linspace(0, 1, 4001)])
    residual = (sense * series_mean(points, wet_pore, skel)
                - y @ features(points))
    certified = sense * (data @ y + residual.min())
    return sense * res.fun, certified, z, res.x


def closed_forms(phi, L, skel, dry, wet_pore):
    """Values of the three-point and two-point measures, then z* and c."""
    m = phi * (1 - phi) * L
    v = phi * (1 - phi) * (1 - L)
    solid = 1 - phi
    dry_resistance = m * (1 - skel)**2 / (phi + solid * skel - dry)
    z_star = (dry_resistance - skel) / (1 - skel)
    three = (phi * wet_pore + solid * skel
             - m * (wet_pore - skel)**2 / (skel + z_star * (wet_pore - skel)))
    s_dry, s_wet = 1 / (1 - 1 / skel), 1 / (1 - wet_pore / skel)
    c = s_dry - v / (s_dry - solid - s_dry / dry)
    two = wet_pore * s_wet / (s_wet - solid - v / (s_wet - c))
    return three, two, z_star, c


def bounds(phi, L, skel, dry, wet_pore):
    z_star = closed_forms(phi, L, skel, dry, wet_pore)[2]
    assert (1 - phi) * L <= z_star <= 1 - phi * L, "inconsistent dry value"
    return np.sort(closed_forms(phi, L, skel, dry, wet_pore)[:2])


def coated_sphere(inner, host, fraction):
    return host + fraction / (1 / (inner - host) + (1 - fraction) / (3 * host))


def bruggeman(phi, skel, pore, dim):
    def balance(e):
        return (phi * (pore - e) / (pore + (dim - 1) * e)
                + (1 - phi) * (skel - e) / (skel + (dim - 1) * e))
    return brentq(balance, min(pore, skel), max(pore, skel), xtol=1e-13)


# ---------------------------------------------------------------- inputs
phi, skel, dry, L = 0.40, 4.0, 2.45, 1 / 3
polar, nonpolar = 20.0, 2.4
thickness_nm, pore_nm = 200.0, 3.0
print(f"Porosity {phi:.2f}, skeleton permittivity {skel:.2f}")
print(f"Dry film permittivity {dry:.2f}, depolarization factor {L:.4f}")
print(f"Polar liquid {polar:.1f}, nonpolar liquid {nonpolar:.1f}")

# ------------------------------------- direct field solution on voxel cells
n_side = 7
cells = n_side**3
k = np.fft.fftfreq(n_side) * n_side
d1 = np.real(np.fft.ifft(1j * k[:, None] * np.fft.fft(np.eye(n_side), axis=0),
                         axis=0))
one = np.eye(n_side)
grad = np.vstack([np.kron(np.kron(d1, one), one),
                  np.kron(np.kron(one, d1), one),
                  np.kron(np.kron(one, one), d1)])
constant_mode = np.ones((cells, cells)) / cells
applied = np.kron(np.eye(3), np.ones((cells, 1)))
projector = grad @ np.linalg.solve(grad.T @ grad + constant_mode, grad.T)


def direct_permittivity(is_pore, pore):
    """Solve div(eps(E0 + grad u)) = 0; return the mean over directions."""
    eps = np.tile(np.where(is_pore, pore, skel), 3)[:, None]
    u = -np.linalg.solve(grad.T @ (eps * grad) + constant_mode,
                         grad.T @ (eps * applied))
    tensor = applied.T @ (eps * (applied + grad @ u)) / cells
    return np.trace(tensor) / 3


rng = np.random.default_rng(5)
axis = np.arange(n_side) - n_side // 2
radius2 = (axis[:, None, None]**2 + axis[None, :, None]**2
           + axis[None, None, :]**2).ravel()
ball = np.zeros(cells, bool)
ball[np.argsort(radius2, kind="stable")[:137]] = True
shapes = {"random voxels": rng.permutation(ball), "pore ball": ball,
          "solid ball": ~ball}
moment_error = representation_error = 0.0
print("Voxel cells: porosity, dry, wet(direct), certified bounds")
for name, is_pore in shapes.items():
    f = is_pore.mean()
    index = np.flatnonzero(np.tile(is_pore, 3))
    eigen, vectors = np.linalg.eigh(projector[np.ix_(index, index)])
    assert eigen.min() > -1e-9 and eigen.max() < 1 + 1e-9
    mu = np.mean((vectors.T @ applied[index])**2, axis=1) / cells
    moment_error = max(moment_error, abs(mu.sum() - f),
                       abs(mu @ eigen - f * (1 - f) / 3))
    keep = eigen < 1 - 1e-9
    assert mu[~keep].sum() < 1e-12
    nu = mu[keep] / (1 - eigen[keep])
    assert nu.sum() <= 1 + 1e-9
    dry_cell = direct_permittivity(is_pore, 1.0)
    for liquid in (polar, nonpolar):
        wet_cell = direct_permittivity(is_pore, liquid)
        spectral = (nu @ series_mean(eigen[keep], liquid, skel)
                    + (1 - nu.sum()) * skel)
        representation_error = max(representation_error,
                                   abs(spectral - wet_cell))
        low = linear_program(f, L, skel, dry_cell, liquid, 1, 321)
        high = linear_program(f, L, skel, dry_cell, liquid, -1, 321)
        assert low is not None and high is not None
        assert low[1] - 1e-8 <= wet_cell <= high[1] + 1e-8
        if liquid == polar:
            print(f"  {name}: {f:.4f}, {dry_cell:.4f}, {wet_cell:.4f}, "
                  f"[{low[1]:.4f}, {high[1]:.4f}]")
assert moment_error < 1e-9 and representation_error < 1e-7
print(f"Largest moment error {moment_error:.1e}")
print(f"Largest spectral-direct difference {representation_error:.1e}")

# ---------------------------------------- what each piece of data contributes
wiener = (1 / (phi / polar + (1 - phi) / skel), phi * polar + (1 - phi) * skel)
hs_wet = (coated_sphere(polar, skel, phi), coated_sphere(skel, polar, 1 - phi))
hs_dry = (coated_sphere(skel, 1.0, 1 - phi), coated_sphere(1.0, skel, phi))
print("Certified bounds, polar liquid:")
for label, rows, known in (("porosity", (0, 1), wiener),
                           ("porosity+isotropy", (0, 1, 2), hs_wet),
                           ("porosity+dry", (0, 1, 3), None),
                           ("all data", (0, 1, 2, 3), None)):
    pair = [linear_program(phi, L, skel, dry, polar, q, rows=rows)[1]
            for q in (1, -1)]
    if known is not None:
        assert np.allclose(pair, known, atol=3e-4, rtol=0)
    print(f"  {label}: {pair[0]:.4f} to {pair[1]:.4f}, "
          f"width {pair[1] - pair[0]:.4f}")
window = [linear_program(phi, L, skel, dry, 1.0, q, rows=(0, 1, 2))[1]
          for q in (1, -1)]
assert np.allclose(window, hs_dry, atol=3e-4, rtol=0)
print(f"Allowed dry window {hs_dry[0]:.4f} to {hs_dry[1]:.4f}")
layered_dry = phi + (1 - phi) * skel
assert linear_program(phi, L, skel, layered_dry, polar, 1) is None
print(f"Dry value {layered_dry:.2f} (field along layers): infeasible")
for edge in hs_dry:
    merged = closed_forms(phi, L, skel, edge, polar)
    assert abs(merged[0] - merged[1]) < 1e-9

# --------------------------------------------- exact optima against programs
for label, liquid in (("polar", polar), ("nonpolar", nonpolar)):
    three, two, z_star, c = closed_forms(phi, L, skel, dry, liquid)
    assert (three > two) == (liquid > skel)
    exact = sorted((three, two))
    center, half = (1 - phi + c) / 2, np.hypot(
        (1 - phi - c) / 2, np.sqrt(phi * (1 - phi) * (1 - L)))
    pair_nodes = np.array([center - half, center + half])
    low = linear_program(phi, L, skel, dry, liquid, 1)
    high = linear_program(phi, L, skel, dry, liquid, -1)
    assert low[1] - 1e-7 <= exact[0] <= low[0] + 1e-7
    assert high[0] - 1e-7 <= exact[1] <= high[1] + 1e-7
    assert low[0] - low[1] < 1e-4 and high[1] - high[0] < 1e-4
    if liquid == polar:
        for result, nodes in ((low, pair_nodes),
                              (high, np.array([0, z_star, 1]))):
            active = result[2][result[3] > 1e-7]
            distance = np.abs(active[:, None] - nodes).min(axis=1)
            assert distance.max() < 2.01 / 640
        print(f"Three-point node z* {z_star:.5f}; parameter c {c:.5f}")
        print(f"Two-point nodes {pair_nodes[0]:.5f}, {pair_nodes[1]:.5f}")
    print(f"Exact {label}: three-point {three:.5f}, two-point {two:.5f}")

print("Grid points: inner low, certified low, inner high, certified high")
gaps = []
for n in (41, 161, 641):
    low = linear_program(phi, L, skel, dry, polar, 1, n)
    high = linear_program(phi, L, skel, dry, polar, -1, n)
    gaps.append((low[0] - low[1], high[1] - high[0]))
    print(f"  {n}: {low[0]:.6f}, {low[1]:.6f}, {high[0]:.6f}, {high[1]:.6f}")
gaps = np.array(gaps)
ratios = gaps[:-1] / gaps[1:]
# Fourfold refinement: 16 in the limit; coarse grids have corrections.
assert np.all((ratios > 12) & (ratios < 20)), ratios
print(f"Gap ratios per fourfold refinement {ratios.min():.2f} to "
      f"{ratios.max():.2f}")

# ------------------------------------ continuous spectra and false isotropy
b_dry, b_wet = (bruggeman(phi, skel, p, 3) for p in (1.0, polar))
inside = bounds(phi, L, skel, b_dry, polar)
assert inside[0] < b_wet < inside[1]
print(f"Isotropic Bruggeman dry {b_dry:.4f}, wet {b_wet:.4f}, "
      f"bounds [{inside[0]:.4f}, {inside[1]:.4f}]")
c_dry, c_wet = (bruggeman(phi, skel, p, 2) for p in (1.0, polar))
false_bounds = bounds(phi, 1 / 3, skel, c_dry, polar)
true_bounds = bounds(phi, 1 / 2, skel, c_dry, polar)
assert c_wet < false_bounds[0] and true_bounds[0] < c_wet < true_bounds[1]
print(f"Columnar film, field across: dry {c_dry:.4f}, wet {c_wet:.4f}")
print(f"  bounds with L=1/3 [{false_bounds[0]:.4f}, {false_bounds[1]:.4f}], "
      f"L=1/2 [{true_bounds[0]:.4f}, {true_bounds[1]:.4f}]")

# -------------------------------------------------- errors and neglected effects
base = bounds(phi, L, skel, dry, polar)
cap = const.epsilon_0 * base / (thickness_nm * 1e-9) * 1e5
print(f"Capacitance at {thickness_nm:.0f} nm: {cap[0]:.2f} to "
      f"{cap[1]:.2f} nF/cm2")
box = np.array([bounds(phi + a, L, skel + b, dry + d, polar)
                for a, b, d in itertools.product(np.linspace(-.01, .01, 5),
                                                 np.linspace(-.1, .1, 5),
                                                 np.linspace(-.02, .02, 5))])
print("Scan: porosity +-0.01, skeleton +-0.1, dry +-0.02:")
print(f"  extreme bounds {box[:, 0].min():.3f} to {box[:, 1].max():.3f}")

wall_nm, wall_eps = 0.3, 5.0
confined = coated_sphere(polar, wall_eps, (1 - 2 * wall_nm / pore_nm)**3)
bubbles = coated_sphere(1.0, polar, 0.05)
warm = polar - 0.1 * 10
skin = 2 * pore_nm / thickness_nm
core_dry = (1 - skin) / (1 / dry - skin / skel)
core_wet = bounds(phi, L, skel, core_dry, polar)
with_skin = 1 / ((1 - skin) / core_wet + skin / skel)
print(f"Wall layer {wall_nm} nm of {wall_eps}: pore liquid {confined:.2f}")
print(f"5% voids in liquid: {bubbles:.2f}; 10 K warmer at -0.1/K: {warm:.2f}")
print(f"Skeleton-like skins, volume share {skin:.3f}")
print("Resulting lower and upper values (wall layer, voids: for spheres only):")
for label, pair in (
        ("porosity +0.01", bounds(phi + 0.01, L, skel, dry, polar)),
        ("skeleton +0.1", bounds(phi, L, skel + 0.1, dry, polar)),
        ("dry +0.02", bounds(phi, L, skel, dry + 0.02, polar)),
        ("L +0.02", bounds(phi, L + 0.02, skel, dry, polar)),
        ("wall layer", bounds(phi, L, skel, dry, confined)),
        ("5% voids", bounds(phi, L, skel, dry, bubbles)),
        ("10 K warmer", bounds(phi, L, skel, dry, warm)),
        ("surface skins", with_skin)):
    print(f"  {label}: {pair[0]:.3f}, {pair[1]:.3f}")

frequency, conductivity = 1e6, 1e-5
loss = conductivity / (2 * np.pi * frequency * const.epsilon_0)
lossy = closed_forms(phi, L, skel, dry, polar - 1j * loss)[:2]
real_shift = np.max(np.abs(np.sort(np.real(lossy)) - base))
print(f"Bulk Ohmic model, 1 MHz, 1e-5 S/m: liquid loss {loss:.3f}, "
      f"real shift {real_shift:.1e}")
field = 0.1 / (thickness_nm * 1e-9)
dipole = 1.7 * 1e-21 / const.c
saturation = (dipole * field / (const.k * 298))**2 / 15
print(f"0.1 V gives {field * 1e-8:.4f} MV/cm; for 1.7 D at 298 K "
      f"saturation {saturation:.1e}")
print("PASS")
```

Running it gives:

```
Porosity 0.40, skeleton permittivity 4.00
Dry film permittivity 2.45, depolarization factor 0.3333
Polar liquid 20.0, nonpolar liquid 2.4
Voxel cells: porosity, dry, wet(direct), certified bounds
  random voxels: 0.3994, 2.5057, 8.3968, [7.7257, 8.7356]
  pore ball: 0.3994, 2.5429, 8.1065, [7.6383, 8.4427]
  solid ball: 0.6006, 1.8284, 12.0786, [11.1103, 12.2406]
Largest moment error 1.1e-16
Largest spectral-direct difference 8.9e-15
Certified bounds, polar liquid:
  porosity: 5.8823 to 10.4000, width 4.5177
  porosity+isotropy: 7.5555 to 9.2537, width 1.6982
  porosity+dry: 6.9034 to 9.7396, width 2.8362
  all data: 7.8990 to 8.9740, width 1.0750
Allowed dry window 2.2857 to 2.5882
Dry value 2.80 (field along layers): infeasible
Three-point node z* 0.64762; parameter c 0.48729
Two-point nodes 0.13969, 0.94760
Exact polar: three-point 8.97401, two-point 7.89903
Exact nonpolar: three-point 3.29090, two-point 3.29579
Grid points: inner low, certified low, inner high, certified high
  41: 7.904012, 7.895931, 8.973780, 8.975661
  161: 7.899493, 7.898996, 8.973968, 8.974082
  641: 7.899061, 7.899029, 8.974003, 8.974010
Gap ratios per fourfold refinement 15.87 to 16.48
Isotropic Bruggeman dry 2.5000, wet 8.3757, bounds [7.7430, 8.7660]
Columnar film, field across: dry 2.3224, wet 7.4863
  bounds with L=1/3 [8.7206, 9.2157], L=1/2 [7.0887, 8.0856]
Capacitance at 200 nm: 34.97 to 39.73 nF/cm2
Scan: porosity +-0.01, skeleton +-0.1, dry +-0.02:
  extreme bounds 7.548 to 9.275
Wall layer 0.3 nm of 5.0: pore liquid 10.16
5% voids in liquid: 18.64; 10 K warmer at -0.1/K: 19.00
Skeleton-like skins, volume share 0.030
Resulting lower and upper values (wall layer, voids: for spheres only):
  porosity +0.01: 7.918, 9.001
  skeleton +0.1: 8.175, 9.156
  dry +0.02: 7.831, 8.905
  L +0.02: 7.734, 8.816
  wall layer: 5.952, 6.084
  5% voids: 7.684, 8.584
  10 K warmer: 7.742, 8.688
  surface skins: 7.782, 8.722
Bulk Ohmic model, 1 MHz, 1e-5 S/m: liquid loss 0.180, real shift 1.1e-04
0.1 V gives 0.0050 MV/cm; for 1.7 D at 298 K saturation 3.2e-08
PASS
```
